# Fermi-level control of equilibrium kink density in silicon: Hirsch's model: a program that tests the result

```python
# Result under test: equilibrium kink density on a silicon dislocation,
#   c(EF) = c0 * (1 + g*exp((EF - Ea)/kT)),
# c0: neutral kink density (both signs), EF: Fermi level, Ea: acceptor level,
# g: internal states of a negative kink / internal states of a neutral kink.
# Energies are in eV from the valence edge, lengths in nm unless labelled.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import gammaln, k0

T = 900.0
kT = sc.k * T / sc.e
gap, Ea, Ed = 0.90, 0.50, 0.20
EF1, EF2 = 0.45, 0.65
g = 0.5
c0 = 1.0e-3                      # neutral kinks per nm
lattice = 0.543                  # rough silicon lattice constant
b = lattice / np.sqrt(2)         # period along the line
h = b * np.sqrt(3) / 2           # distance between Peierls valleys
x0 = c0 * b / 2                  # neutral weight per site and kink sign
Fk = -kT * np.log(x0)


def charge_ratio(EF, level=Ea, weight=g):
    return weight * np.exp((EF - level) / kT)


def density(EF, level=Ea, weight=g):
    return c0 * (1 + charge_ratio(EF, level, weight))


def enumerate_line(EF, neutral_states, negative_states, sites=4):
    """List all microstates of a closed line; return mean charge populations."""
    states = [(0, None, 0.0)]
    for sign in (-1, 1):
        states += [(sign, 0, Fk)] * neutral_states
        states += [(sign, 1, Fk + Ea)] * negative_states
        states += [(sign, -1, Fk - Ed)]
    population = {0: 0.0, 1: 0.0, -1: 0.0}
    partition = 0.0
    for line in itertools.product(states, repeat=sites):
        if sum(s[0] for s in line) != 0:
            continue
        kinks = [s for s in line if s[0] != 0]
        energy = sum(s[2] for s in kinks)
        electrons = sum(s[1] for s in kinks)
        w = np.exp(-(energy - EF * electrons) / kT)
        partition += w
        for s in kinks:
            population[s[1]] += w
    return {q: v / partition for q, v in population.items()}


for EF in (EF1, EF2):
    pop = enumerate_line(EF, 2, 1)
    assert np.isclose(pop[1] / pop[0], charge_ratio(EF), rtol=1e-9)
    assert np.isclose(pop[-1] / pop[0], 0.5*np.exp((Ed-EF)/kT), rtol=1e-9)
    pop = enumerate_line(EF, 1, 2)
    assert np.isclose(pop[1] / pop[0], charge_ratio(EF, weight=2), rtol=1e-9)


def long_line(EF, net, sites=1_000_000):
    """Sum over right-kink number and charged-kink number on a long line."""
    n = np.arange(1100)[:, None]
    K = 2 * n + net
    j = np.arange(int(K.max()) + 1)[None, :]
    lf = gammaln(np.arange(int(K.max()) + 2) + 1.0)
    site_part = (gammaln(sites + 1.0) - lf[n] - lf[n + net]
                 - gammaln(sites - K + 1.0) + K * np.log(x0))
    charge_part = (lf[K] - lf[j] - lf[np.maximum(K - j, 0)]
                   + j * (np.log(0.5) + (EF - Ea) / kT))
    logw = np.where(j <= K, site_part + charge_part, -np.inf)
    w = np.exp(logw - logw.max())
    norm = w.sum()
    total = (w.sum(axis=1) * K[:, 0]).sum() / norm
    charged = (w.sum(axis=0) * j[0]).sum() / norm
    return total / (sites * b), (total - charged) / (sites * b)


c1, c2 = density(EF1), density(EF2)
R = c2 / c1
# Finite length and finite kink concentration each shift these sums by
# at most a few parts per thousand.
sum1, neutral1 = long_line(EF1, 0)
sum2, neutral2 = long_line(EF2, 0)
assert abs(sum1 / c1 - 1) < 0.004 and abs(sum2 / c2 - 1) < 0.004
assert abs(neutral1 / c0 - 1) < 0.004 and abs(neutral2 / c0 - 1) < 0.004

angle = 0.1
m = np.tan(np.radians(angle)) / h
net_number = int(round(m * b * 1_000_000))
tilt1, tilt2 = np.hypot(m, c1), np.hypot(m, c2)
tsum1, tneutral1 = long_line(EF1, net_number)
tsum2, tneutral2 = long_line(EF2, net_number)
assert abs(tsum1 / tilt1 - 1) < 0.004 and abs(tsum2 / tilt2 - 1) < 0.004
assert tneutral2 < 0.6 * tneutral1

# Integrate the Fermi occupation of the level, spin included.
area = quad(lambda E: 1 / (1 + 2*np.exp((Ea - E)/kT)), EF1, EF2)[0]
assert np.isclose(area / kT, np.log(R), rtol=1e-8)
boltz = np.exp((EF2 - EF1) / kT)
assert np.isclose(density(EF2, -2.0) / density(EF1, -2.0), boltz, rtol=1e-6)
assert np.isclose(density(EF2, 3.0) / density(EF1, 3.0), 1, rtol=1e-6)

# Carriers in parabolic bands with rough equal density-of-states masses.
mass = 1.1
Nband = 2*(mass*sc.m_e*sc.k*T/(2*np.pi*sc.hbar**2))**1.5*1e-6


def carriers(eta):
    f = lambda x: np.sqrt(x) / (1 + np.exp(x - eta))
    return Nband * 2 / np.sqrt(np.pi) * quad(f, 0, 60)[0]


n1, p1 = carriers((EF1 - gap) / kT), carriers(-EF1 / kT)
n2, p2 = carriers((EF2 - gap) / kT), carriers(-EF2 / kT)
n2_boltz = Nband * np.exp((EF2 - gap) / kT)
assert abs(n2_boltz / n2 - 1) < 0.03

# Linear screening of a charged kink by mobile carriers.
eps = 12.0
coul = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9 / eps   # eV nm
lam1 = np.sqrt(kT / (4*np.pi*coul*(n1 + p1)*1e-21))
lam2 = np.sqrt(kT / (4*np.pi*coul*(n2 + p2)*1e-21))
shift1, shift2 = coul / (2 * lam1), coul / (2 * lam2)
cloud = lambda r: -np.exp(-r/lam2)/(4*np.pi*lam2**2*r)
back = quad(lambda r: coul*cloud(r)/r*4*np.pi*r*r, 0, 40*lam2)[0]
assert np.isclose(-back / 2, shift2, rtol=1e-6)
R_screen = density(EF2, Ea - shift2) / density(EF1, Ea - shift1)

# Mean potential of a uniformly charged line, one period from its axis.
yuk = lambda s: np.exp(-np.hypot(b, s)/lam2)/np.hypot(b, s)
line_int = 2 * quad(yuk, 0, 40*lam2, limit=300)[0]
assert np.isclose(line_int, 2*k0(b/lam2), rtol=1e-6)
line_spacing = coul * line_int / kT

d1, d2 = (0.5*np.exp((Ed - E)/kT) for E in (EF1, EF2))
R_donor = (c2 + c0*d2) / (c1 + c0*d1)
disl = 1e8                       # rough dislocation density per cm2
kink_charge = disl * (c2 - c0) * 1e7
assert kink_charge < 1e-3 * n2
barrier, attempt = 1.2, 1e13     # rough kink migration parameters


def diffusion_time(temp):
    D = b*b*attempt*np.exp(-barrier*sc.e/(sc.k*temp))
    return 1 / (c0*c0*D)


def show(label, value, unit="", fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Temperature", T, "K", ".0f")
show("Thermal energy kT", kT, "eV", ".5f")
show("Rough gap at this temperature", gap, "eV")
show("Acceptor level above valence edge", Ea, "eV")
show("Initial Fermi level", EF1, "eV")
show("Final Fermi level", EF2, "eV")
show("State-count ratio g", g)
show("Fixed neutral kink density", c0*1e3, "per um")
show("Period along line b", b, "nm")
show("Implied neutral kink free energy", Fk, "eV")
show("Initial charged/neutral ratio", charge_ratio(EF1))
show("Final charged/neutral ratio", charge_ratio(EF2))
show("Initial charged fraction", 1-c0/c1)
show("Final charged fraction", 1-c0/c2)
show("Initial total density", c1*1e3, "per um")
show("Final total density", c2*1e3, "per um")
show("Final total density, converted", c2*1e7, "per cm", ".3e")
show("Total density ratio R", R)
show("Effective free-energy change", -kT*np.log(R), "eV", ".4f")
show("Pure exponential ratio (upper limit)", boltz)
show("R with g=1", density(EF2, weight=1)/density(EF1, weight=1))
show("R with g=2", density(EF2, weight=2)/density(EF1, weight=2))
show("R with level at 0.30 eV", density(EF2, .30)/density(EF1, .30))
show("R with level at 0.70 eV", density(EF2, .70)/density(EF1, .70))
show("Long-line sum: initial total", sum1*1e3, "per um", ".4f")
show("Long-line sum: final total", sum2*1e3, "per um", ".4f")
show("Long-line sum: initial neutral", neutral1*1e3, "per um", ".4f")
show("Long-line sum: final neutral", neutral2*1e3, "per um", ".4f")
show("Occupied site fraction, final", c2*b, "", ".5f")
show("Rough carrier mass", mass, "electron masses", ".2f")
show("Initial electron density", n1, "per cm3", ".3e")
show("Final electron density", n2, "per cm3", ".3e")
show("Final net donor density needed", n2-p2, "per cm3", ".3e")
show("Boltzmann error in electron density", 100*(n2_boltz/n2-1), "%")
show("Rough relative permittivity", eps, "", ".1f")
show("Initial screening length", lam1, "nm")
show("Final screening length", lam2, "nm")
show("Initial screening level shift", -shift1, "eV", ".4f")
show("Final screening level shift", -shift2, "eV", ".4f")
show("R with screening shifts", R_screen)
show("Misorientation considered", angle, "degree")
show("Net kink density it forces", m*1e3, "per um")
show("Misoriented line: initial total", tilt1*1e3, "per um")
show("Misoriented line: final total", tilt2*1e3, "per um")
show("R on misoriented line", tilt2/tilt1)
show("Misoriented: initial neutral", tneutral1*1e3, "per um")
show("Misoriented: final neutral", tneutral2*1e3, "per um")
show("Additional donor level considered", Ed, "eV")
show("R with additional donor level", R_donor)
show("Line-charge spacing for kT shift", line_spacing, "nm")
show("Rough dislocation density", disl, "per cm2", ".1e")
show("Kink charge per volume / e", kink_charge, "per cm3", ".3e")
show("Rough kink migration barrier", barrier, "eV")
show("Rough attempt frequency", attempt, "per s", ".1e")
show("Diffusion time over 1/c0 at 900 K", diffusion_time(900), "s", ".2e")
show("Diffusion time over 1/c0 at 300 K", diffusion_time(300), "s", ".2e")
print("all good")
```

Printed output:

```
Temperature: 900 K
Thermal energy kT: 0.07756 eV
Rough gap at this temperature: 0.900 eV
Acceptor level above valence edge: 0.500 eV
Initial Fermi level: 0.450 eV
Final Fermi level: 0.650 eV
State-count ratio g: 0.500
Fixed neutral kink density: 1.000 per um
Period along line b: 0.384 nm
Implied neutral kink free energy: 0.664 eV
Initial charged/neutral ratio: 0.262
Final charged/neutral ratio: 3.459
Initial charged fraction: 0.208
Final charged fraction: 0.776
Initial total density: 1.262 per um
Final total density: 4.459 per um
Final total density, converted: 4.459e+04 per cm
Total density ratio R: 3.532
Effective free-energy change: -0.0979 eV
Pure exponential ratio (upper limit): 13.181
R with g=1: 5.193
R with g=2: 7.238
R with level at 0.30 eV: 10.449
R with level at 0.70 eV: 1.238
Long-line sum: initial total: 1.2605 per um
Long-line sum: final total: 4.4499 per um
Long-line sum: initial neutral: 0.9985 per um
Long-line sum: final neutral: 0.9980 per um
Occupied site fraction, final: 0.00171
Rough carrier mass: 1.10 electron masses
Initial electron density: 4.539e+17 per cm3
Final electron density: 5.907e+18 per cm3
Final net donor density needed: 5.873e+18 per cm3
Boltzmann error in electron density: 1.397 %
Rough relative permittivity: 12.0
Initial screening length: 7.527 nm
Final screening length: 2.942 nm
Initial screening level shift: -0.0080 eV
Final screening level shift: -0.0204 eV
R with screening shifts: 4.260
Misorientation considered: 0.100 degree
Net kink density it forces: 5.249 per um
Misoriented line: initial total: 5.399 per um
Misoriented line: final total: 6.887 per um
R on misoriented line: 1.276
Misoriented: initial neutral: 4.275 per um
Misoriented: final neutral: 1.543 per um
Additional donor level considered: 0.200 eV
R with additional donor level: 3.478
Line-charge spacing for kT shift: 6.702 nm
Rough dislocation density: 1.0e+08 per cm2
Kink charge per volume / e: 3.459e+12 per cm3
Rough kink migration barrier: 1.200 eV
Rough attempt frequency: 1.0e+13 per s
Diffusion time over 1/c0 at 900 K: 3.56e+00 s
Diffusion time over 1/c0 at 300 K: 9.78e+13 s
all good
```
